# Lowest-Harmonic Polarisation of a Parallel-Stacked Hexagonal Bilayer under Sliding: test program

```python
"""
Out-of-plane polarisation of a parallel-stacked hexagonal bilayer against sliding.

Result under test: P(s) = -P1 * F(s), F(s) = sum_j sin(G_j . s), with three
shortest reciprocal vectors G_j at 120 degrees.  F = 0 at AA and at the saddle
stackings, and F = +-3 sqrt(3)/2 (global extremes) at AB and BA.
Amplitude: P1 = e d A / Omega, A = 2 sqrt(3) C(G), where
C(G) = 1/(4 pi^2 Omega) * integral d2k Delta/(2 eps_k^3) Tt(k) Tt(k+G).

Symbols: s = u a1 + v a2 shift of the top layer; site X (level +Delta) at 0,
site Y (level -Delta) at tau = (a1+a2)/3; t0 in-plane hopping; interlayer hopping
T(r) = t_perp exp(-r^2/(2 rho^2)), Tt its Fourier transform; d layer spacing;
Omega cell area; q electrons per cell moved from bottom to top layer;
eps_k = sqrt(Delta^2 + |g_k|^2) in-plane band energy.  Lengths nm, energies eV.
The independent side is a full diagonalization of the four-orbital bilayer.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

a, d = 0.25, 0.33
Delta, t0, t_perp, rho = 3.0, 2.5, 0.6, 0.10
temperature = 300.0
field_MV_cm = 1.0
spacing_rise_AA = 0.03     # spacing at AA minus spacing at AB, rough
hopping_decay = 0.05       # decay length of t_perp with spacing, rough
jitter = 0.01              # rms sliding displacement per axis, rough

a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
lattice = np.array([a1, a2])
Omega = abs(np.linalg.det(lattice))
b1, b2 = 2 * np.pi * np.linalg.inv(lattice).T
G_vectors = np.array([b1, b2, -b1 - b2])
G = np.linalg.norm(b1)
tau = (a1 + a2) / 3
neighbours = np.array([tau, tau - a1, tau - a2])
cells = np.array([i * a1 + j * a2 for i in range(-4, 5) for j in range(-4, 5)])
nk = 18
k_points = np.array([(i * b1 + j * b2) / nk for i in range(nk) for j in range(nk)])


def in_plane(k):
    return -t0 * np.exp(1j * (k @ neighbours.T)).sum(axis=-1)


g_k = in_plane(k_points)


def interlayer(x, strength):
    r = cells + x
    hop = strength * np.exp(-np.sum(r**2, axis=1) / (2 * rho**2))
    return np.exp(-1j * (k_points @ r.T)) @ hop


def bilayer(u, v, strength=t_perp, bias=0.0, antiparallel=False):
    """Return (q, band gap); bias = electron energy of top minus bottom layer."""
    s = u * a1 + v * a2
    H = np.zeros((len(k_points), 4, 4), complex)
    top = -Delta if antiparallel else Delta
    for i, level in enumerate([top + bias / 2, -top + bias / 2,
                               Delta - bias / 2, -Delta - bias / 2]):
        H[:, i, i] = level
    H[:, 0, 1] = H[:, 2, 3] = g_k
    same = interlayer(s, strength)
    H[:, 0, 2] = H[:, 1, 3] = same
    H[:, 0, 3] = interlayer(s - tau, strength)
    H[:, 1, 2] = interlayer(s + tau, strength)
    for i in range(4):
        for j in range(i):
            H[:, i, j] = H[:, j, i].conj()
    energy, vec = np.linalg.eigh(H)
    n = 2 * np.mean(np.sum(abs(vec[:, :, :2])**2, axis=2), axis=0)
    gap = energy[:, 2].min() - energy[:, 1].max()
    return (n[0] + n[1] - n[2] - n[3]) / 2, gap


def F(s):
    return np.sin(s @ G_vectors.T).sum(axis=-1)


def cos_sum(s):
    return np.cos(s @ G_vectors.T).sum(axis=-1)


def sliding_map(m, strength):
    return np.array([[bilayer(i / m, j / m, strength)[0] for j in range(m)]
                     for i in range(m)])


def sine_amplitude(values, i, j):
    return -2 * (np.fft.fft2(values) / values.size)[i, j].imag


def overlap_C(Gvec, strength):
    """Plane integral for C(G), on a grid centred at -G/2."""
    p = np.linspace(-6 / rho, 6 / rho, 241)
    px, py = np.meshgrid(p, p, indexing="ij")
    k = np.stack([px, py], axis=-1) - Gvec / 2
    eps = np.sqrt(Delta**2 + abs(in_plane(k))**2)

    def Tt(kk):
        return strength * 2 * np.pi * rho**2 * np.exp(-np.sum(kk**2, -1) * rho**2 / 2)
    integrand = Delta / (2 * eps**3) * Tt(k) * Tt(k + Gvec)
    return integrand.sum() * (p[1] - p[0])**2 / (4 * np.pi**2 * Omega)


# Shape function: product identity, global extremes, local expansions
rng = np.random.default_rng(1)
random_s = rng.uniform(-1, 1, (200, 2)) @ lattice
product = -4 * np.prod(np.sin(random_s @ G_vectors.T / 2), axis=1)
assert np.allclose(F(random_s), product, atol=1e-12)
F_max = 3 * np.sqrt(3) / 2
fine = np.arange(300) / 300
U_, V_ = np.meshgrid(fine, fine, indexing="ij")
fine_s = U_[..., None] * a1 + V_[..., None] * a2
F_fine = F(fine_s)
assert abs(F_fine.max() - F_max) < 1e-12 and abs(F_fine.min() + F_max) < 1e-12
assert np.unravel_index(F_fine.argmax(), F_fine.shape) == (100, 100)
assert np.unravel_index(F_fine.argmin(), F_fine.shape) == (200, 200)
assert np.sum(F_fine > F_max - 1e-9) == 1 and np.sum(F_fine < -F_max + 1e-9) == 1


def gradient(f, s, h=1e-5):
    return np.array([(f(s + h * e) - f(s - h * e)) / (2 * h) for e in np.eye(2)])


def hessian(f, s, h=1e-4):
    E = h * np.eye(2)
    return np.array([[(f(s + x + y) - f(s + x - y) - f(s - x + y) + f(s - x - y))
                      / (4 * h**2) for y in E] for x in E])


saddle = a1 / 2
slope_saddle = np.linalg.norm(gradient(F, saddle))
assert abs(slope_saddle / (2 * G) - 1) < 1e-5
assert np.linalg.norm(gradient(F, tau)) < 1e-4 * G
assert np.allclose(hessian(F, tau) / G**2, -F_max / 2 * np.eye(2), atol=1e-4)
energy_curv = np.linalg.eigvalsh(hessian(cos_sum, saddle)) / G**2
assert np.allclose(energy_curv, [-0.5, 1.5], atol=1e-4)
tiny = np.array([0.3, 0.7]) * 1e-3 * a
assert abs(F(tiny) / (-0.5 * np.prod(G_vectors @ tiny)) - 1) < 1e-3

# Symmetry statements on the diagonalized bilayer, at general shifts
u0, v0 = 0.17, 0.29
q_general = bilayer(u0, v0)[0]
assert abs(q_general) > 1e-5
assert abs(q_general + bilayer(-u0, -v0)[0]) < 1e-10
assert abs(q_general - bilayer(-u0 - v0, u0)[0]) < 1e-10
q_AA, q_SP, q_line = [bilayer(*x)[0] for x in [(0, 0), (0.5, 0), (0.3, 0)]]
assert max(abs(q_AA), abs(q_SP), abs(q_line)) < 1e-10
assert abs(bilayer(0.5, 0.5)[0]) < 1e-10 and abs(bilayer(0, 0.5)[0]) < 1e-10
q_anti = bilayer(u0, v0, antiparallel=True)[0]
assert abs(q_anti) < 1e-10

# Amplitude: weak-coupling diagonalization against the plane integral
m = 12
weak = 0.03
map_weak = sliding_map(m, weak)
A_weak = 2 * np.sqrt(3) * overlap_C(b1, weak)
assert abs(sine_amplitude(map_weak, 1, 0) / A_weak - 1) < 1e-3
A3_weak = -2 * np.sqrt(3) * overlap_C(2 * b1, weak)
assert abs(sine_amplitude(map_weak, 2, 0) - A3_weak) < 1e-3 * A_weak

# Worked example at full coupling
map_full = sliding_map(m, t_perp)
A_formula = 2 * np.sqrt(3) * overlap_C(b1, t_perp)
A_full = sine_amplitude(map_full, 1, 0)
A_second = sine_amplitude(map_full, 1, m - 1)
A_third = sine_amplitude(map_full, 2, 0)
assert abs(A_formula / A_full - 1) < 0.1
assert abs(A_second) < 1e-9 and abs(A_third / A_full) < 0.05
assert np.unravel_index(map_full.argmax(), map_full.shape) == (4, 4)
assert np.unravel_index(map_full.argmin(), map_full.shape) == (8, 8)

to_pC_m = const.e * 1e21 * d / Omega
q_AB, gap = bilayer(1 / 3, 1 / 3)
q_BA = bilayer(-1 / 3, -1 / 3)[0]
q_mid = bilayer(5 / 12, 5 / 12)[0]
P1 = to_pC_m * A_formula
P_AB = -to_pC_m * q_AB
F_mid = F(5 / 12 * (a1 + a2))

# Electrostatic feedback: transferred charge raises the top-layer energy
volts_per_electron = const.e * 1e9 * d / (Omega * const.epsilon_0)


def screened(u, v):
    q0 = bilayer(u, v)[0]
    lo, hi = sorted([0.0, volts_per_electron * q0])
    bias = brentq(lambda x: x - volts_per_electron * bilayer(u, v, bias=x)[0],
                  lo, hi, xtol=1e-11)
    return bias / volts_per_electron, bias


q_scr, step_scr = screened(1 / 3, 1 / 3)
q_scr_BA = screened(-1 / 3, -1 / 3)[0]
q_scr_mid = screened(5 / 12, 5 / 12)[0]
assert abs(q_scr + q_scr_BA) < 1e-9 and 0 < q_scr < q_AB
P_scr = -to_pC_m * q_scr

# An upward field raises electron energy in the top layer and lifts the AA zero
bias_field = field_MV_cm * 0.1 * d
P_induced = -to_pC_m * bilayer(0, 0, bias=bias_field)[0]
assert P_induced > 1e-6

# Spacing that follows the stacking
rise = spacing_rise_AA * (cos_sum(fine_s) + 1.5) / 4.5
breathing = F_fine * (1 + rise / d) * np.exp(-2 * rise / hopping_decay)
ratio_breathing = sine_amplitude(breathing, 2, 0) / sine_amplitude(breathing, 1, 0)
assert np.unravel_index(breathing.argmax(), breathing.shape) == (100, 100)
assert abs(breathing[150, 0]) < 1e-12 and abs(breathing[0, 0]) < 1e-12
slope_factor = (1 + rise[150, 0] / d) * np.exp(-2 * rise[150, 0] / hopping_decay)

# Thermal sliding jitter: direct Gaussian average against the damping factor
x, w = np.polynomial.hermite_e.hermegauss(20)
w = w / w.sum()
JX, JY = np.meshgrid(jitter * x, jitter * x, indexing="ij")
averaged = np.sum(np.outer(w, w) * F(tau + np.stack([JX, JY], axis=-1)))
damping = np.exp(-G**2 * jitter**2 / 2)
assert abs(averaged / F_max - damping) < 1e-10
kT = const.k * temperature / const.e

print(f"lattice constant a = {a:.2f} nm, spacing d = {d:.2f} nm")
print(f"site level Delta = {Delta:.1f} eV, in-plane hopping t0 = {t0:.1f} eV")
print(f"interlayer hopping t_perp = {t_perp:.1f} eV, range rho = {rho:.2f} nm")
print(f"cell area Omega = {Omega:.5f} nm^2")
print(f"shortest reciprocal vector G = {G:.3f} nm^-1")
print(f"largest F on fine grid = {F_fine.max():.5f}")
print(f"slope of F at saddle = {slope_saddle:.2f} nm^-1")
print(f"energy-harmonic curvatures at saddle / G^2 = "
      f"{energy_curv[0]:.3f}, {energy_curv[1]:.3f}")
print(f"weak-coupling test t_perp = {weak:.2f} eV: amplitude ratio "
      f"diagonalized/formula = {sine_amplitude(map_weak, 1, 0) / A_weak:.5f}")
print(f"overlap C(G) = {overlap_C(b1, t_perp):.4e} electrons per cell")
print(f"amplitude A from formula = {A_formula:.4e} electrons per cell")
print(f"amplitude A from diagonalization = {A_full:.4e} electrons per cell")
print(f"second-shell sine amplitude = {abs(A_second):.1e} electrons per cell")
print(f"third-shell / first-shell amplitude = {A_third / A_full:.2e}")
print(f"|q| at AA = {abs(q_AA):.1e}, at saddle = {abs(q_SP):.1e} electrons per cell")
print(f"|q| antiparallel, general shift = {abs(q_anti):.1e} electrons per cell")
print(f"q at AB = {q_AB:.4e}, at BA = {q_BA:.4e} electrons per cell")
print(f"P1 from formula = {P1:.3f} pC/m")
print(f"P at AB from formula = {-P1 * F_max:.3f} pC/m")
print(f"P at AB from diagonalization = {P_AB:.3f} pC/m")
print(f"P at BA from diagonalization = {-to_pC_m * q_BA:.3f} pC/m")
print(f"halfway AB to saddle: F/F_max = {F_mid / F_max:.4f}, "
      f"diagonalized P/P_AB = {q_mid / q_AB:.4f}")
print(f"P at AB with electrostatic feedback = {P_scr:.3f} pC/m")
print(f"same, divided by thickness 2d = {P_scr / (2 * d) * 0.1:.3f} uC/cm^2")
print(f"feedback factor P_screened/P_bare = {q_scr / q_AB:.3f}")
print(f"halfway P/P_AB with feedback = {q_scr_mid / q_scr:.4f}")
print(f"potential-energy step with feedback = {step_scr:.3f} eV")
print(f"field between layers with feedback = {step_scr / d * 10:.2f} MV/cm")
print(f"interlayer-transfer part of P induced at AA by {field_MV_cm:.0f} MV/cm = {P_induced:.4f} pC/m")
print(f"assumed spacing rise AB to AA = {spacing_rise_AA:.2f} nm, "
      f"hopping decay length = {hopping_decay:.2f} nm")
print(f"varying spacing: third/first shell = {ratio_breathing:.3f}, "
      f"slope factor at saddle = {slope_factor:.3f}")
print(f"jitter {jitter:.2f} nm per axis: damping of P = {damping:.3f}")
print(f"band gap at AB on this k mesh, without feedback = {gap:.3f} eV, kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"thermal carrier factor exp(-gap/2kT) for this mesh gap = {np.exp(-gap / (2 * kT)):.1e}")
print("tests ok")
```

Printed output:

```
lattice constant a = 0.25 nm, spacing d = 0.33 nm
site level Delta = 3.0 eV, in-plane hopping t0 = 2.5 eV
interlayer hopping t_perp = 0.6 eV, range rho = 0.10 nm
cell area Omega = 0.05413 nm^2
shortest reciprocal vector G = 29.021 nm^-1
largest F on fine grid = 2.59808
slope of F at saddle = 58.04 nm^-1
energy-harmonic curvatures at saddle / G^2 = -0.500, 1.500
weak-coupling test t_perp = 0.03 eV: amplitude ratio diagonalized/formula = 0.99999
overlap C(G) = 4.8413e-04 electrons per cell
amplitude A from formula = 1.6771e-03 electrons per cell
amplitude A from diagonalization = 1.6703e-03 electrons per cell
second-shell sine amplitude = 6.4e-17 electrons per cell
third-shell / first-shell amplitude = 2.58e-03
|q| at AA = 3.3e-16, at saddle = 0.0e+00 electrons per cell
|q| antiparallel, general shift = 0.0e+00 electrons per cell
q at AB = 4.3283e-03, at BA = -4.3283e-03 electrons per cell
P1 from formula = 1.638 pC/m
P at AB from formula = -4.256 pC/m
P at AB from diagonalization = -4.228 pC/m
P at BA from diagonalization = 4.228 pC/m
halfway AB to saddle: F/F_max = 0.7182, diagonalized P/P_AB = 0.7192
P at AB with electrostatic feedback = -3.698 pC/m
same, divided by thickness 2d = -0.560 uC/cm^2
feedback factor P_screened/P_bare = 0.875
halfway P/P_AB with feedback = 0.7218
potential-energy step with feedback = 0.418 eV
field between layers with feedback = 12.66 MV/cm
interlayer-transfer part of P induced at AA by 1 MV/cm = 0.0090 pC/m
assumed spacing rise AB to AA = 0.03 nm, hopping decay length = 0.05 nm
varying spacing: third/first shell = -0.110, slope factor at saddle = 0.884
jitter 0.01 nm per axis: damping of P = 0.959
band gap at AB on this k mesh, without feedback = 6.000 eV, kT at 300 K = 0.0259 eV
thermal carrier factor exp(-gap/2kT) for this mesh gap = 4.0e-51
tests ok
```
